# The Ernzerhof-Perdew exchange hole and screened exchange in the uniform electron gas: a numerical check

```python
"""Ernzerhof-Perdew model exchange hole of the uniform gas, J(y), y = kF*u.
Tests: series conditions (sympy), norm and energy (quadrature), entropy closure
(two routes), closed forms of erfc-screened exchange against real-space and
momentum-space quadrature, small- and large-nu error laws. Example: Al."""
import numpy as np
import sympy as sp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import erf, erfc, erfcx, spherical_jn

GAM, RPI = np.euler_gamma, np.sqrt(np.pi)

def panels(lo, hi, n, order=16):
    x, w = np.polynomial.legendre.leggauss(order)
    e = np.linspace(lo, hi, n + 1)
    h, m = np.diff(e)[:, None] / 2, (e[1:] + e[:-1])[:, None] / 2
    return (m + h * x).ravel(), (h * w).ravel()

# grid on (0, inf): linear to y = 12, logarithmic beyond
y1, w1 = panels(0, 12, 48)
s2, w2 = panels(0, 45, 45)
Y = np.concatenate([y1, 12 * np.exp(s2)])
W = np.concatenate([w1, w2 * 12 * np.exp(s2)])

def J_exact(y):
    return -4.5 * (spherical_jn(1, y) / y) ** 2

def J_model(y, p):
    A, B, C, D, E = p
    a, t = 4 * A / 9, np.asarray(y, float) ** 2
    small = A * (np.expm1(-D * t) / t + a / (1 + a * t))   # stable for small y
    large = A * (np.exp(-D * t) / t - 1 / (t * (1 + a * t)))
    return np.where(t < 1, small, large) + (B + C * t + E * t * t) * np.exp(-D * t)

def g_energy(D, A):
    a = 4 * A / 9
    return (A / 2 * (np.log(a / D) - GAM - 0.5) + 0.8 * RPI * (np.sqrt(A) - 1) * np.sqrt(D)
            - (0.5 + a * A) / (3 * D) + (0.1 + a * a * A) / (10 * D * D) + 9 / 8)

def params(A, lo=0.35, hi=1.0):
    a = 4 * A / 9
    D = brentq(g_energy, lo, hi, args=(A,), xtol=1e-15, rtol=1e-15)
    B = -0.5 - a * A + A * D
    C = 0.1 + a * a * A - A * D * D / 2 + B * D
    E = D**3 * 16 / 15 * (0.75 * RPI * (np.sqrt(A) - 1) * np.sqrt(D) - A / 2
                          - B / (4 * D) - 3 * C / (8 * D * D))
    return A, B, C, D, E

def J4_J6(p):
    A, B, C, D, E = p
    a = 4 * A / 9
    return (A * a**3 - A * D**3 / 6 + B * D**2 / 2 - C * D + E,
            -A * a**4 + A * D**4 / 24 - B * D**3 / 6 + C * D**2 / 2 - E * D)

def dS_dA(A, h=1e-4):
    dabsJ = -(J_model(Y, params(A + h)) - J_model(Y, params(A - h))) / (2 * h)
    return -np.sum(W * Y**2 * dabsJ * np.log(-J_model(Y, params(A))))

def entropy(A):   # from the definition, adaptive quadrature
    p = params(A)
    def f(y):
        j = -float(J_model(y, p))
        return -y * y * j * np.log(j)
    return (quad(f, 0, 10, epsabs=1e-12, epsrel=1e-12, limit=300)[0]
            + quad(lambda s: 10 * np.exp(s) * f(10 * np.exp(s)), 0, 45,
                   epsabs=1e-12, epsrel=1e-12, limit=300)[0])

def F_exact(nu):
    return 1 - 4 / 3 * (RPI * nu * erf(1 / nu) - 1.5 * nu**2 + nu**4 / 2
                        + (nu**2 - nu**4 / 2) * np.exp(-1 / nu**2))

def model_terms(nu, p):
    A, B, C, D, E = p
    a, chi = 4 * A / 9, nu / np.sqrt(D + nu * nu)
    ix = quad(erfcx, 0, nu / np.sqrt(a), epsabs=1e-14, epsrel=1e-13)[0]
    return np.array([A * (0.5 * (np.log(a / D) - GAM) + RPI * ix - np.arcsinh(nu / np.sqrt(D))),
                     B * (1 - chi) / (2 * D), C * (2 - 3 * chi + chi**3) / (4 * D**2),
                     E * (8 - 15 * chi + 10 * chi**3 - 3 * chi**5) / (8 * D**3)])

def F_model(nu, p):
    return -8 / 9 * model_terms(nu, p).sum()

def F_quad(nu, J):   # definition in real space
    y, w = panels(0, 7 / nu, int(40 + 14 / nu))
    return -8 / 9 * np.sum(w * y * J(y) * erfc(nu * y))

# exact hole: density matrix, series, norm, energy
for y in (0.7, 3.0, 8.0):
    dm = 3 * quad(lambda x: x * np.sin(x * y) / y, 0, 1, epsabs=1e-14)[0]
    assert abs(-0.5 * dm**2 - J_exact(y)) < 1e-12
ys, t = sp.symbols('y t')
root = sp.series(sp.sin(ys) - ys * sp.cos(ys), ys, 0, 13).removeO() / ys**3
ser = sp.expand(-sp.Rational(9, 2) * sp.expand(root)**2)
assert [ser.coeff(ys, k) for k in (0, 2, 4, 6)] == [sp.Rational(-1, 2), sp.Rational(1, 10),
                                                    sp.Rational(-3, 350), sp.Rational(2, 4725)]
Ymax = 200 * np.pi   # averaged tail added; dropped oscillation is O(Ymax^-3)
ye, we = panels(0, Ymax, 800)
assert abs(np.sum(we * ye**2 * J_exact(ye)) - 2.25 / Ymax + 0.75 * np.pi) < 1e-7
assert abs(np.sum(we * ye * J_exact(ye)) - 1.125 / Ymax**2 + 9 / 8) < 1e-8

# fit with entropy closure
A0 = brentq(dS_dA, 0.9, 1.15, xtol=1e-11)
P = params(A0)
A, B, C, D, E = P
a = 4 * A / 9
h = 0.005
Sm, S0, Sp = entropy(A0 - h), entropy(A0), entropy(A0 + h)
assert Sm < S0 > Sp
assert abs(h * (Sp - Sm) / (2 * (2 * S0 - Sp - Sm))) < 2e-4   # parabola vertex, O(h^2) bias
gs = g_energy(np.linspace(0.05, 5, 2000), A0)
assert np.sum(gs[1:] * gs[:-1] < 0) == 1
A4 = brentq(lambda x: J4_J6(params(x))[0] + 3 / 350, 0.9, 1.15)

# model series by symbolic algebra; norm and energy by quadrature, along the family
sym = sA, sB, sC, sD, sE = sp.symbols('A B C D E', positive=True)
tJ = sp.expand(-sA * sp.series(1 / (1 + 4 * sA * t / 9), t, 0, 6).removeO()
               + (sA + sB * t + sC * t**2 + sE * t**3) * sp.series(sp.exp(-sD * t), t, 0, 6).removeO())
coef = sp.lambdify(sym, [tJ.coeff(t, k) for k in range(5)])
grid = np.linspace(0.01, 30, 3000)
for Ax in (0.9, A0, 1.15):
    p = params(Ax)
    assert np.allclose(coef(*p), [0, -0.5, 0.1, *J4_J6(p)], rtol=0, atol=1e-13)
    assert abs(np.sum(W * Y**2 * J_model(Y, p)) + 0.75 * np.pi) < 1e-11
    assert abs(np.sum(W * Y * J_model(Y, p)) + 9 / 8) < 1e-11
    assert np.all(J_model(Y, p) < 0)
assert D > a and max(B, C, E) < 0 and np.all(np.diff(J_model(grid, P)) > 0)
print(f"entropy closure: A = {A:.7f}, B = {B:.7f}, C = {C:.7f}")
print(f"                 D = {D:.7f}, E = {E:.7f}, a = 4A/9 = {a:.7f}")
print(f"S(A-0.005), S(A), S(A+0.005) = {Sm:.7f}, {S0:.7f}, {Sp:.7f}")
print(f"y^4 closure: A = {A4:.6f}, D = {params(A4)[3]:.6f}")
if A0 > 1:
    far = params(A0, 1e3, 1e8)
    assert J_model(np.sqrt(3 / far[3]), far) > 0
    print(f"far root D = {far[3]:.3e} rejected: J > 0 at D y^2 = 3")
nt = [-0.75 * np.pi * np.sqrt(A), RPI * A / (2 * D**.5), RPI * B / (4 * D**1.5),
      3 * RPI * C / (8 * D**2.5), 15 * RPI * E / (16 * D**3.5)]
print("norm terms:", *[f"{v:.6f}" for v in nt], f"sum {sum(nt):.6f}")
print("energy terms:", *[f"{v:.6f}" for v in model_terms(0.0, P)],
      f"sum {model_terms(0.0, P).sum():.6f}")
print("   y     J_exact     J_EP")
for y in (0.5, 1.0, 2.0, 3.0, 4.4934, 6.0):
    print(f"{y:6.3f} {J_exact(y):10.6f} {float(J_model(y, P)):10.6f}")

# screened exchange: closed forms against definitions
print("   nu    F_exact     F_EP       dF        dF/F")
for nu in (0.05, 0.1, 0.2, 0.3, 0.5, 0.75, 1.0, 1.5, 2.0, 3.0):
    fe, fm = F_exact(nu), F_model(nu, P)
    fq = 4 / 3 * quad(lambda x: -(1 - .75 * x + x**3 / 16) * np.expm1(-x * x / (4 * nu * nu)),
                      0, 2, epsabs=1e-13, epsrel=1e-13, limit=200)[0]
    assert abs(fe - fq) < 1e-11 and abs(fe - F_quad(nu, J_exact)) < 1e-11
    assert abs(fm - F_quad(nu, lambda y: J_model(y, P))) < 1e-11
    print(f"{nu:6.2f} {fe:10.6f} {fm:10.6f} {fm - fe:10.2e} {fm / fe - 1:10.2e}")

# small-nu law
M4 = -27 * np.pi / (16 * np.sqrt(A)) - RPI * (A / (4 * D**1.5) + 3 * B / (8 * D**2.5)
     + 15 * C / (16 * D**3.5) + 105 * E / (32 * D**4.5))
M4q = (np.sum(w1 * (-y1**4 * J_model(y1, P) - 2.25))   # beyond 12 the Gaussian is < 1e-27
       - quad(lambda y: 2.25 / (1 + a * y * y), 12, np.inf, epsabs=1e-13)[0])
assert abs(M4 - M4q) < 1e-9
c3, c4 = 16 * M4 / (27 * RPI), 2 / 3 * (1 + 1 / a)
nu = 0.005
lhs = (F_quad(nu, lambda y: J_model(y, P)) - F_exact(nu)) / nu**3
assert abs(lhs - c3 - c4 * nu) < 1e-3   # remainder c5*nu^2
assert abs(F_quad(nu, J_exact) - (1 - 4 * RPI * nu / 3 + 2 * nu**2 - 2 * nu**4 / 3)) < 1e-10
print(f"M4 = {M4:.6f}, c3 = {c3:.6f}, c4 = {c4:.6f}")
print(f"nu = 0.005: dF/nu^3 = {lhs:.5f}, c3 + c4 nu = {c3 + c4 * nu:.5f}")
# large-nu law
J4, J6 = J4_J6(P)
d6, d8 = -5 / 18 * (J4 + 3 / 350), -35 / 48 * (J6 - 2 / 4725)
nu = 20.0
lhs = F_quad(nu, lambda y: J_model(y, P) - J_exact(y)) * nu**6
assert abs(lhs - d6 - d8 / nu**2) < 1e-6   # remainder d10/nu^4
assert abs(F_quad(nu, J_exact) - (1 / (9 * nu**2) - 1 / (60 * nu**4) + 1 / (420 * nu**6))) < 1e-13
print(f"J4 = {J4:.6f} (exact {-3 / 350:.6f}), J6 = {J6:.6f} (exact {2 / 4725:.6f})")
print(f"d6 = {d6:.4e}, d8 = {d8:.4e}")
print(f"nu = 20: nu^6 dF = {lhs:.4e}, d6 + d8/nu^2 = {d6 + d8 / nu**2:.4e}")

nus = np.linspace(0.01, 4, 400)
fes = F_exact(nus)
for Ax in (0.9, A0, 1.15):
    p = params(Ax)
    d = np.array([F_model(v, p) for v in nus]) - fes
    i, j, k = d.argmin(), d.argmax(), np.abs(d / fes).argmax()
    print(f"A = {Ax:.4f}: D = {p[3]:.5f}, min dF {d[i]:.2e} at nu {nus[i]:.2f},")
    print(f"   max dF {d[j]:.2e} at nu {nus[j]:.2f}, worst dF/F {d[k] / fes[k]:.2e} at nu {nus[k]:.2f}")

# worked example in Gaussian (cgs) units
hbar, me, eV = sc.hbar * 1e7, sc.m_e * 1e3, sc.e * 1e7
e2 = sc.alpha * hbar * sc.c * 1e2
a0 = hbar**2 / (me * e2)
assert abs(a0 / (sc.physical_constants['Bohr radius'][0] * 1e2) - 1) < 1e-8
alat, omega = 4.05e-8, 0.11 / a0
n = 12 / alat**3
kF = (3 * np.pi**2 * n) ** (1 / 3)
nu, ex = omega / kF, -3 * e2 * kF / (4 * np.pi)
u, wu = panels(0, 7 / omega, 200)   # dimensional definition of the energy
direct = 2 * np.pi * n * e2 * np.sum(wu * u * J_model(kF * u, P) * erfc(omega * u))
fe, fm = F_exact(nu), F_model(nu, P)
assert abs(direct / (ex * fm) - 1) < 1e-10
print(f"e^2 = {e2:.6e} erg cm, a0 = {a0:.6e} cm")
print("Al inputs: a = 4.05e-8 cm, 12 electrons per cubic cell, omega = 0.11/a0")
print(f"n = {n:.5e} cm^-3, rs = {(3 / (4 * np.pi * n)) ** (1 / 3) / a0:.4f} a0")
print(f"kF = {kF:.5e} cm^-1 = {kF * a0:.5f}/a0, omega = {omega:.5e} cm^-1")
print(f"nu = {nu:.6f}, chi = {nu / np.sqrt(D + nu * nu):.6f}")
print(f"eps_x = {ex:.5e} erg = {ex / eV:.5f} eV")
print("A, B, C, E terms:", *[f"{v:.6f}" for v in model_terms(nu, P)])
print(f"F_exact = {fe:.6f}, F_EP = {fm:.6f}, dF = {fm - fe:.3e}")
print(f"c3 nu^3 = {c3 * nu**3:.3e}, c4 nu^4 = {c4 * nu**4:.3e}")
print(f"eps_SR exact = {ex * fe / eV:.5f} eV, EP = {ex * fm / eV:.5f} eV")
print(f"difference EP - exact = {ex * (fm - fe) / eV * 1e3:.3f} meV per electron")
print("ALL CHECKS PASSED")
```

It prints:

```
entropy closure: A = 1.0161144, B = -0.3717084, C = -0.0772155
                 D = 0.5778635, E = -0.0519557, a = 4A/9 = 0.4516064
S(A-0.005), S(A), S(A+0.005) = 8.2405364, 8.2405390, 8.2405364
y^4 closure: A = 1.014614, D = 0.577638
far root D = 3.001e+05 rejected: J > 0 at D y^2 = 3
norm terms: -2.375103 1.184609 -0.374955 -0.202184 -0.588561 sum -2.356194
energy terms: -0.418508 -0.321623 -0.115618 -0.269251 sum -1.125000
   y     J_exact     J_EP
 0.500  -0.475529  -0.475627
 1.000  -0.408162  -0.410897
 2.000  -0.213268  -0.215189
 3.000  -0.059746  -0.050748
 4.493  -0.000000  -0.005171
 6.000  -0.003519  -0.001636
   nu    F_exact     F_EP       dF        dF/F
  0.05   0.886832   0.886808  -2.45e-05  -2.76e-05
  0.10   0.783606   0.783484  -1.22e-04  -1.56e-04
  0.20   0.606279   0.606031  -2.48e-04  -4.09e-04
  0.30   0.465618   0.465759   1.41e-04   3.02e-04
  0.50   0.276883   0.278056   1.17e-03   4.24e-03
  0.75   0.155689   0.156561   8.72e-04   5.60e-03
  1.00   0.096549   0.096920   3.71e-04   3.84e-03
  1.50   0.046288   0.046343   5.50e-05   1.19e-03
  2.00   0.026772   0.026782   9.77e-06   3.65e-04
  3.00   0.012143   0.012144   6.04e-07   4.97e-05
M4 = -0.871428, c3 = -0.291349, c4 = 2.142878
nu = 0.005: dF/nu^3 = -0.28075, c3 + c4 nu = -0.28063
J4 = -0.008488 (exact -0.008571), J6 = -0.008459 (exact 0.000423)
d6 = -2.3280e-05, d8 = 6.4764e-03
nu = 20: nu^6 dF = -7.2627e-06, d6 + d8/nu^2 = -7.0894e-06
A = 0.9000: D = 0.56134, min dF -3.06e-04 at nu 0.19,
   max dF 1.25e-03 at nu 0.56, worst dF/F 6.12e-03 at nu 0.71
A = 1.0161: D = 0.57786, min dF -2.56e-04 at nu 0.18,
   max dF 1.22e-03 at nu 0.55, worst dF/F 5.75e-03 at nu 0.68
A = 1.1500: D = 0.59926, min dF -2.30e-04 at nu 0.18,
   max dF 1.07e-03 at nu 0.54, worst dF/F 4.74e-03 at nu 0.64
e^2 = 2.307078e-19 erg cm, a0 = 5.291772e-09 cm
Al inputs: a = 4.05e-8 cm, 12 electrons per cubic cell, omega = 0.11/a0
n = 1.80641e+23 cm^-3, rs = 2.0738 a0
kF = 1.74882e+08 cm^-1 = 0.92544/a0, omega = 2.07870e+07 cm^-1
nu = 0.118863, chi = 0.154486
eps_x = -9.63206e-12 erg = -6.01186 eV
A, B, C, E terms: -0.286966 -0.271937 -0.089039 -0.192492
F_exact = 0.747219, F_EP = 0.747052, dF = -1.669e-04
c3 nu^3 = -4.893e-04, c4 nu^4 = 4.277e-04
eps_SR exact = -4.49217 eV, EP = -4.49117 eV
difference EP - exact = 1.003 meV per electron
ALL CHECKS PASSED
```
